# The Vacuum-Level Step of a Charged Janus Monolayer: test program

```python
"""
Result under test: for a charged layer between two vacuum regions, the step
between the two linear vacuum potentials extended to a plane z0 is, in electron
energy (right minus left),
    step(z0) = -e * p(z0) / eps0,   p(z0) = integral of rho(z) * (z - z0),
so it depends on z0 and vanishes at the centroid of the total charge.
Symbols: rho = plane-averaged total charge density, sheet = net charge per area,
K = e/eps0.  Internal units: nm, V, eV, elementary charges per nm^2.
The layer is a model with rough MoSSe-like sizes: Gaussian charge sheets for the
neutral state, added carriers, and a linear dielectric slab for the response.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.special import erf

K = const.e / const.epsilon_0 * 1e9             # V nm
MICROC = 1e-2 / const.e * 1e-18                 # 1 uC/cm2 in e/nm2
PLANE = 0.16                                    # chalcogen plane distance, nm
Q_SE, Q_S = 10.0, 14.5                          # negative sheet charges, uC/cm2
ION_WIDTH, CARRIER_WIDTH = 0.04, 0.06           # Gaussian widths, nm
CARRIER_Z = -0.02                               # carrier centre, nm
SLAB, EDGE, EPS = 0.50, 0.03, 6.0               # thickness, edge width, permittivity
VACUUM = 1.0                                    # lines are fitted beyond this, nm


def gauss(x, width):
    return np.exp(-0.5 * (x / width) ** 2) / (width * np.sqrt(2 * np.pi))


def solve_layer(sheet, external=0.0, q_se=Q_SE, q_s=Q_S, carrier_z=CARRIER_Z,
                eps=EPS, length=4.0, periodic=False, dz=0.001):
    """Integrate the field; external = uniform displacement in e/nm2."""
    count = int(round(length / dz))
    z = np.linspace(-length / 2, length / 2, count + 1)
    neutral = MICROC * (-q_se * gauss(z + PLANE, ION_WIDTH)
                        + (q_se + q_s) * gauss(z, ION_WIDTH)
                        - q_s * gauss(z - PLANE, ION_WIDTH))
    carriers = sheet * gauss(z - carrier_z, CARRIER_WIDTH)
    strength, half = 1 - 1 / eps, SLAB / 2
    root = np.sqrt(2) * EDGE
    screen = strength * 0.5 * (erf((z + half) / root) - erf((z - half) / root))
    screen_slope = strength * (gauss(z + half, EDGE) - gauss(z - half, EDGE))
    neutral_field = cumulative_trapezoid(neutral, z, initial=0)
    displacement = cumulative_trapezoid(carriers, z, initial=0) - sheet / 2 + external
    source = carriers.copy()
    if periodic:                                # uniform compensating background
        displacement -= sheet * z / length
        source -= sheet / length
        mean = trapezoid(neutral_field + (1 - screen) * displacement, z)
        displacement -= mean / trapezoid(1 - screen, z)
    field = K * (neutral_field + (1 - screen) * displacement)
    phi = -cumulative_trapezoid(field, z, initial=0)
    polarization_charge = -(screen_slope * displacement + screen * source)
    rho = neutral + carriers + polarization_charge
    flat = phi - K * sheet * z**2 / (2 * length) if periodic else phi
    right = np.polyfit(z[z > VACUUM], flat[z > VACUUM], 1)
    left = np.polyfit(z[z < -VACUUM], flat[z < -VACUUM], 1)
    return dict(z=z, phi=phi, rho=rho, right=right, left=left, sheet=sheet,
                alpha=trapezoid(screen, z), moment=trapezoid(rho * z, z))


def line_step(layer, plane):
    """Electron-energy step read from the two fitted vacuum lines, eV."""
    return -(np.polyval(layer["right"], plane) - np.polyval(layer["left"], plane))


def moment_step(layer, plane):
    """The same step from the charge distribution alone, eV."""
    return -K * trapezoid(layer["rho"] * (layer["z"] - plane), layer["z"])


def close(a, b, tol):
    assert abs(a - b) < tol, (a, b, tol)


TOL = 1e-4                                      # eV or nm: second-order grid error
density = 1e13                                  # electrons per cm2
sheet = -density * 1e-14                        # e/nm2
neutral = solve_layer(0.0)
balanced = solve_layer(sheet)
one_gate = solve_layer(sheet, external=-sheet / 2)   # gate left, no field right
states = [neutral, balanced, one_gate]

# Vacuum lines against charge moments, at planes inside and outside the layer.
for state in states:
    close(trapezoid(state["rho"], state["z"]), state["sheet"], 1e-6)
    for plane in (-0.5, -PLANE, 0.0, PLANE, 0.7):
        close(line_step(state, plane), moment_step(state, plane), TOL)
close(line_step(neutral, -0.5), line_step(neutral, 0.7), TOL)
close((line_step(balanced, 0.7) - line_step(balanced, -0.5)) / 1.2, K * sheet, TOL)
close(one_gate["right"][0], 0.0, TOL)

# The step vanishes at the total centroid; the neutral step returns at the other one.
total_centroid, added_centroid = [], []
for state in states[1:]:
    total_centroid.append(state["moment"] / sheet)
    added_centroid.append((state["moment"] - neutral["moment"]) / sheet)
    close(line_step(state, total_centroid[-1]), 0.0, TOL)
    close(line_step(state, added_centroid[-1]), line_step(neutral, 0.0), TOL)
alpha = balanced["alpha"]
close(alpha, SLAB * (1 - 1 / EPS), TOL)
close(added_centroid[0], CARRIER_Z / EPS, TOL)
close(added_centroid[1], CARRIER_Z / EPS - alpha / 2, TOL)

# Outside, the layer looks like one plain charged sheet at the total centroid.
outside = np.abs(balanced["z"]) > VACUUM
plain = -K * sheet * np.abs(balanced["z"] - total_centroid[0]) / 2
assert np.ptp((balanced["phi"] - plain)[outside]) < TOL

# A symmetric charged layer also has a plane of zero step, and nonzero steps elsewhere.
symmetric = solve_layer(sheet, q_s=Q_SE, carrier_z=0.0)
close(line_step(symmetric, 0.0), 0.0, TOL)
close(line_step(symmetric, 0.1), K * sheet * 0.1, TOL)

# Energy difference between two actual planes does not depend on the chosen z0.
a, b = -1.5, 1.2
actual = []
for state, external in ((balanced, 0.0), (one_gate, -sheet / 2)):
    direct = -(np.interp(b, state["z"], state["phi"])
               - np.interp(a, state["z"], state["phi"]))
    field_right, field_left = K * (external + sheet / 2), K * (external - sheet / 2)
    for plane in (-0.4, 0.0, 0.6):
        rebuilt = (moment_step(state, plane) + field_right * (b - plane)
                   + field_left * (plane - a))
        close(direct, rebuilt, TOL)
    actual.append(direct)

# At equal charge, the change caused by gating is the same at every plane.
gate_change = line_step(one_gate, 0.0) - line_step(balanced, 0.0)
close(gate_change, line_step(one_gate, 0.6) - line_step(balanced, 0.6), TOL)
close(gate_change, K * alpha * sheet / 2, TOL)

# Periodic charged cells, with the layer responding to the cell's own field.
cells = {}
for length in (4.0, 8.0, 16.0):
    cell = solve_layer(sheet, length=length, periodic=True)
    charge = cell["rho"][:-1] - sheet / length
    wave = 2 * np.pi * np.fft.fftfreq(charge.size, length / charge.size)
    modes = np.fft.fft(charge)
    modes[0] = 0
    modes[1:] *= K / wave[1:] ** 2
    fourier = np.fft.ifft(modes).real
    direct_phi = cell["phi"][:-1] - cell["phi"][:-1].mean()
    assert np.max(np.abs(fourier - direct_phi)) < 1e-3   # pointwise grid error
    cells[length] = line_step(cell, 0.0)
    close(cells[length], line_step(balanced, 0.0) * length / (length - alpha), TOL)
    if length == 4.0:
        small = cell

# Tangents to the uncorrected periodic potential, taken at unequal distances.
near, far = 1.2, 1.5


def tangent_at_zero(cell, point):
    i = int(np.argmin(np.abs(cell["z"] - point)))
    slope = (cell["phi"][i + 1] - cell["phi"][i - 1]) / (cell["z"][i + 1] - cell["z"][i - 1])
    return cell["phi"][i] - slope * cell["z"][i]


naive = -(tangent_at_zero(small, far) - tangent_at_zero(small, -near))
naive_error = naive - cells[4.0]
close(naive_error, K * sheet * (far**2 - near**2) / (2 * 4.0), TOL)

# Grid convergence and sensitivity to the rough dielectric constant.
coarse = solve_layer(sheet, dz=0.002)
grid_shift = abs(line_step(coarse, 0.0) - line_step(balanced, 0.0))
assert grid_shift < TOL
stiffer = solve_layer(sheet, external=-sheet / 2, eps=12.0)

# Escape of an electron without in-plane momentum from the negative layer: WKB exponent,
# triangular and image barrier. Conserved in-plane momentum, as at K, makes escape far slower.
barrier = 4.0                                   # eV, rough
pull = K * abs(sheet) / 2                       # V/nm on each side
decay = 2 * np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
triangle = decay * quad(lambda x: np.sqrt(max(barrier - pull * x, 0)), 0, barrier / pull)[0]
close(triangle, decay * 2 * barrier**1.5 / (3 * pull), 1e-4)
image = K / (16 * np.pi)
spread = np.sqrt(barrier**2 - 4 * pull * image)
inner, outer = (barrier - spread) / (2 * pull), (barrier + spread) / (2 * pull)
with_image = decay * quad(lambda x: np.sqrt(max(barrier - pull * x - image / x, 0)),
                          inner, outer)[0]
assert with_image < triangle

# Bending of the vacuum line above the centre of a uniformly charged round flake,
# with gates much farther away than its radius.
radius, height = 1000.0, 2.0
ring_sum = quad(lambda r: 1 - r / np.hypot(r, height), 0, radius,
                points=[height, 10 * height, 100 * height], limit=200)[0]
bending = pull * (height - ring_sum)
close(bending, pull * height**2 / (2 * radius), 1e-6)

# Carrier degeneracy for a rough mass and two valleys with two spins.
mass, valleys = 0.5, 2
fermi = np.pi * const.hbar**2 * density * 1e4 / (valleys * mass * const.m_e) / const.e
thermal = const.k * 300 / const.e

print(f"Added electron density: {density:.1e} cm^-2")
print(f"Net sheet charge: {sheet / MICROC:.3f} uC/cm2")
print(f"Neutral-state sheet charges, Se side / Mo / S side: "
      f"{-Q_SE:.1f} / {Q_SE + Q_S:.1f} / {-Q_S:.1f} uC/cm2")
print(f"Chalcogen planes at +/- {PLANE:.2f} nm; carrier centre {CARRIER_Z:.2f} nm")
print(f"Gaussian widths, neutral / carriers: {ION_WIDTH:.2f} / {CARRIER_WIDTH:.2f} nm")
print(f"Slab thickness {SLAB:.2f} nm, edge width {EDGE:.2f} nm, permittivity {EPS:.1f}")
print(f"Screening length alpha: {alpha:.4f} nm")
print(f"Constant e/eps0: {K:.4f} V nm")
print(f"Neutral step, every plane: {line_step(neutral, 0.0):.4f} eV")
print(f"Slope of step with plane: {K * sheet:.4f} eV/nm")
for name, plane in (("Se", -PLANE), ("Mo", 0.0), ("S", PLANE)):
    print(f"Balanced gates, step at {name} plane: {line_step(balanced, plane):.4f} eV")
for i, (name, state) in enumerate((("Balanced gates", balanced), ("Gate on Se side", one_gate))):
    print(f"{name}, total-charge centroid: {total_centroid[i]:.4f} nm")
    print(f"{name}, |step| at that centroid: {abs(line_step(state, total_centroid[i])):.1e} eV")
    print(f"{name}, added-charge centroid: {added_centroid[i]:.4f} nm")
    print(f"{name}, step at added-charge centroid: {line_step(state, added_centroid[i]):.4f} eV")
    print(f"{name}, energy at {b:.1f} nm minus energy at {a:.1f} nm: {actual[i]:.4f} eV")
print(f"Gate on Se side, step at Mo plane: {line_step(one_gate, 0.0):.4f} eV")
print(f"Change of step by one-sided gating, every plane: {gate_change:.4f} eV")
print(f"Symmetric charged layer, step 0.1 nm right of middle: {line_step(symmetric, 0.1):.4f} eV")
for value in (-1e12, -1e14, 1e13):
    other = solve_layer(value * 1e-14)
    kind = "electrons" if value < 0 else "holes"
    place = other["moment"] / other["sheet"]
    close(line_step(other, place), 0.0, TOL)
    print(f"Total-charge centroid for {abs(value):.0e} cm^-2 {kind}: {place:.4f} nm")
for length, value in cells.items():
    print(f"Periodic cell {length:.0f} nm, background removed, step at Mo plane: {value:.4f} eV")
print(f"Raw tangents in 4 nm cell at {-near:.1f} and {far:.1f} nm, step: {naive:.4f} eV")
print(f"Error of raw tangents: {naive_error:.4f} eV")
print(f"Step shift when grid spacing goes from 0.001 to 0.002 nm: {grid_shift:.1e} eV")
print(f"Gate on Se side, permittivity 12, step at Mo plane: {line_step(stiffer, 0.0):.4f} eV")
print(f"Vacuum field, balanced gates: {10 * pull:.3f} MV/cm")
print(f"Vacuum field, one gate: {20 * pull:.3f} MV/cm")
print(f"One-gate field in an insulator of permittivity 4: {20 * pull / 4:.3f} MV/cm")
print(f"Escape exponent, barrier {barrier:.1f} eV, no image force: {triangle:.2f}")
print(f"Escape exponent with metallic image force: {with_image:.2f}")
print(f"Line bending {height:.0f} nm above a flake of radius {radius:.0f} nm: {1000 * bending:.3f} meV")
print(f"Fermi energy (mass {mass:.1f}, {valleys} valleys, 0 K): {1000 * fermi:.2f} meV")
print(f"Thermal energy at 300 K: {1000 * thermal:.2f} meV")
print("success")
```

Output:

```
Added electron density: 1.0e+13 cm^-2
Net sheet charge: -1.602 uC/cm2
Neutral-state sheet charges, Se side / Mo / S side: -10.0 / 24.5 / -14.5 uC/cm2
Chalcogen planes at +/- 0.16 nm; carrier centre -0.02 nm
Gaussian widths, neutral / carriers: 0.04 / 0.06 nm
Slab thickness 0.50 nm, edge width 0.03 nm, permittivity 6.0
Screening length alpha: 0.4167 nm
Constant e/eps0: 18.0951 V nm
Neutral step, every plane: 0.8132 eV
Slope of step with plane: -1.8095 eV/nm
Balanced gates, step at Se plane: 1.0967 eV
Balanced gates, step at Mo plane: 0.8071 eV
Balanced gates, step at S plane: 0.5176 eV
Balanced gates, total-charge centroid: 0.4461 nm
Balanced gates, |step| at that centroid: 2.1e-08 eV
Balanced gates, added-charge centroid: -0.0033 nm
Balanced gates, step at added-charge centroid: 0.8132 eV
Balanced gates, energy at 1.2 nm minus energy at -1.5 nm: 1.0786 eV
Gate on Se side, total-charge centroid: 0.2377 nm
Gate on Se side, |step| at that centroid: 2.1e-08 eV
Gate on Se side, added-charge centroid: -0.2117 nm
Gate on Se side, step at added-charge centroid: 0.8132 eV
Gate on Se side, energy at 1.2 nm minus energy at -1.5 nm: 3.1444 eV
Gate on Se side, step at Mo plane: 0.4302 eV
Change of step by one-sided gating, every plane: -0.3770 eV
Symmetric charged layer, step 0.1 nm right of middle: -0.1810 eV
Total-charge centroid for 1e+12 cm^-2 electrons: 4.4905 nm
Total-charge centroid for 1e+14 cm^-2 electrons: 0.0416 nm
Total-charge centroid for 1e+13 cm^-2 holes: -0.4527 nm
Periodic cell 4 nm, background removed, step at Mo plane: 0.9010 eV
Periodic cell 8 nm, background removed, step at Mo plane: 0.8515 eV
Periodic cell 16 nm, background removed, step at Mo plane: 0.8287 eV
Raw tangents in 4 nm cell at -1.2 and 1.5 nm, step: 0.7178 eV
Error of raw tangents: -0.1832 eV
Step shift when grid spacing goes from 0.001 to 0.002 nm: 5.6e-09 eV
Gate on Se side, permittivity 12, step at Mo plane: 0.3955 eV
Vacuum field, balanced gates: 9.048 MV/cm
Vacuum field, one gate: 18.095 MV/cm
One-gate field in an insulator of permittivity 4: 4.524 MV/cm
Escape exponent, barrier 4.0 eV, no image force: 60.40
Escape exponent with metallic image force: 53.30
Line bending 2 nm above a flake of radius 1000 nm: 1.810 meV
Fermi energy (mass 0.5, 2 valleys, 0 K): 23.94 meV
Thermal energy at 300 K: 25.85 meV
success
```
